**Firsov electronic loss: midplane momentum exchange tested numerically**

The program tests E(b) = v∫Φ(R)dx in atomic units, where E is the inelastic loss, b the impact parameter, v the relative speed, x the path coordinate, R the internuclear distance and Φ the one-way electron crossing rate through the midplane. It asserts, by integration over drifting Fermi spheres, that the irreversible power is Φ(v² + v_n²), where v_n is the velocity component normal to the plane; Firsov's law keeps the first term. It also asserts two Thomas-Fermi sum rules, the agreement of the reduced loss formula with direct plane-and-path integration, the head-on and far-tail limits, and the stopping formula. The orbit routine is tested against Coulomb scattering and the force-free path. The head-on coefficient is 0.347, and the drift-resolved stopping is 4/3 of Firsov's. The usual interpolation formula departs from the integral by up to 28% for Z^(1/3)b/a₀ between 0 and 10, where Z is the sum of the atomic numbers. For a 100 keV selenium ion in amorphous selenium, taken along straight paths, the output gives 264 eV/nm from Firsov's law, 353 eV/nm with the drift-dependent rate, and 292 eV/nm with summed Hartree-Fock densities.

## Numerical check

```python
"""Firsov inelastic loss from electron momentum exchange through a midplane.

Result under test (atomic units, electron mass 1):
  E(b) = v * integral dx Phi(R),  R^2 = b^2 + x^2,
  Phi(R) = integral over the midplane of g,  g = n*ubar/4 = phi^2/(4 pi^2),
  phi = (Z/r) chi(r/a),  a = c Z^(-1/3),  Z = Z1 + Z2.
Here b is the impact parameter, v the relative speed, n the electron density,
ubar the mean electron speed, chi the Thomas-Fermi screening function.
A drifting gas on each side gives the friction Phi*(v + normal*(normal.v)),
of which Firsov's law keeps the first part.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from pyscf import gto, scf

pi = np.pi
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
V_ATOMIC = const.physical_constants["atomic unit of velocity"][0]
T_ATOMIC_FS = const.physical_constants["atomic unit of time"][0] * 1e15
GX, GW = np.polynomial.legendre.leggauss(32)


def close(value, target, rel):
    return abs(value - target) <= rel * abs(target)


# ---------- velocity space: electrons crossing a plane with normal z ----------
def crossing(drift, side):
    """Velocities and rates for a unit-density Fermi sphere of radius 1.

    side=+1 selects upward crossings, side=-1 downward crossings.
    """
    edge = abs(drift[2])
    velocities, rates = [], []
    angles = 2 * pi * np.arange(8) / 8
    for low, high in ((0.0, edge), (edge, 1.0)):
        if high <= low:
            continue
        u = low + (high - low) * (GX + 1) / 2
        wu = GW * (high - low) / 2
        c_low = np.clip(-side * drift[2] / u, -1, 1)
        for ui, wi, ci in zip(u, wu, c_low):
            c = ci + (1 - ci) * (GX + 1) / 2
            wc = GW * (1 - ci) / 2
            s = np.sqrt(np.maximum(0, 1 - c**2))
            for angle in angles:
                w = np.stack([drift[0] + ui * s * np.cos(angle),
                              drift[1] + ui * s * np.sin(angle),
                              drift[2] + side * ui * c], axis=1)
                velocities.append(w)
                rates.append(3 / (4 * pi) * ui**2 * wi * wc
                             * (2 * pi / 8) * side * w[:, 2])
    return np.concatenate(velocities), np.concatenate(rates)


def exchange(v_rel):
    """Power of the momentum flux, and electron heat in the atoms' own frames."""
    drift_a, drift_b = v_rel / 2, -v_rel / 2
    wa, ra = crossing(drift_a, +1)
    wb, rb = crossing(drift_b, -1)
    force = ra @ wa - rb @ wb

    def carried(w, r, frame):
        return r @ np.sum((w - frame)**2, axis=1) / 2
    heat = (carried(wa, ra, drift_b) - carried(wb, rb, drift_b)
            + carried(wb, rb, drift_a) - carried(wa, ra, drift_a))
    return force @ v_rel, heat


flux_unit = crossing(np.zeros(3), +1)[1].sum()
assert close(flux_unit, 3 / 16, 1e-9)
friction_factor = {}
for name, v_test in (("tangential", np.array([0.04, 0, 0])),
                     ("normal", np.array([0, 0, 0.04])),
                     ("oblique", np.array([0.03, 0, 0.02]))):
    p_in, h_in = exchange(v_test)
    p_out, h_out = exchange(-v_test)
    even_power, even_heat = (p_in + p_out) / 2, (h_in + h_out) / 2
    expected = 3 / 16 * (v_test @ v_test + v_test[2]**2)
    assert close(even_power, expected, 3e-3)
    assert close(even_heat, expected, 3e-3)
    friction_factor[name] = even_power / (flux_unit * (v_test @ v_test))

# ---------- Thomas-Fermi screening function ----------
# chi = 144 y / x^3; integrate inward from y = 1 - eps, then rescale chi(0) to 1.
decay = (np.sqrt(73) - 7) / 2
eps, s_join = 1e-6, -16.0
outer = solve_ivp(lambda s, q: [q[1], 7*q[1] - 12*q[0] + 12*q[0]**1.5],
                  (0, s_join), [1 - eps, decay * eps], method="DOP853",
                  rtol=1e-11, atol=1e-14, dense_output=True)
y_join, dy_join = outer.y[:, -1]
inner = solve_ivp(lambda t, q: [2*t*q[1], 2*abs(q[0])**1.5],
                  (1, 0), [144*y_join, 144*(dy_join - 3*y_join)],
                  method="DOP853", rtol=1e-11, atol=1e-10, dense_output=True)
assert outer.success and inner.success
scale = inner.y[0, -1]**(-1 / 3)
slope = scale**4 * inner.y[1, -1]
ln_x = np.arange(-20, 16.001, 0.01)
x_hat = scale * np.exp(ln_x)
chi_grid = np.empty_like(ln_x)
near = x_hat <= 1
chi_grid[near] = scale**3 * inner.sol(np.sqrt(x_hat[near]))[0]
chi_grid[~near] = (scale**3 * 144 / x_hat[~near]**3
                   * outer.sol(s_join + np.log(x_hat[~near]))[0])
ln_chi = CubicSpline(ln_x, np.log(chi_grid))


def chi(x):
    return np.exp(ln_chi(np.clip(np.log(x), -20, 16)))


wide = np.exp(np.arange(-40, 14, 0.05))
wide_w = 0.05 * wide
cw = chi(wide)
assert close(np.sum(wide_w * np.sqrt(wide) * cw**1.5), 1, 1e-5)
assert close(np.sum(wide_w * cw**2.5 / np.sqrt(wide)), -5 * slope / 7, 1e-5)
I2 = np.sum(wide_w * cw**2)
J2 = np.sum(wide_w * cw**2 * wide**2)

# ---------- plane, path and impact-parameter integrals ----------
C_TF = (9 * pi**2 / 128)**(1 / 3)
Z1 = Z2 = 34
Z = Z1 + Z2
P = np.exp(np.arange(-16, 12, 0.05))
W = 0.05 * P


def tf_potential(r, charge):
    return charge / r * chi(r * charge**(1 / 3) / C_TF)


def flux_from_density(n):
    return flux_unit * n * (3 * pi**2 * n)**(1 / 3)


def g_common(r):
    return tf_potential(r, Z)**2 / (4 * pi**2)


def g_tf_sum(r):
    return flux_from_density(2 * (2*tf_potential(r, Z1))**1.5 / (3*pi**2))


def plane_rate(g, R):
    R = np.atleast_1d(R)
    r = np.sqrt(P[None, :]**2 + R[:, None]**2 / 4)
    return 2 * pi * (g(r) @ (W * P))


def loss_per_v(g, b):
    return 8 * pi * np.sum(W * P**2 * g(np.sqrt(P**2 + b**2 / 4)))


def loss_direct(g, b, normal_part):
    R = np.sqrt(b**2 + P**2)
    return 2 * np.sum(W * plane_rate(g, R) * (1 + normal_part * P**2 / R**2))


def stopping_per_v(g):
    return 64 * pi**2 / 3 * np.sum(W * P**4 * g(P))


r_try = np.array([0.05, 0.5, 3.0])
n_try = (2 * tf_potential(r_try, Z))**1.5 / (3 * pi**2)
assert np.allclose(flux_from_density(n_try), g_common(r_try), rtol=1e-8)
for b_try in (0.1, 1.0, 4.0):
    assert close(loss_direct(g_common, b_try, 0), loss_per_v(g_common, b_try), 1e-5)
coef0 = 2 * C_TF / pi * I2
assert close(loss_per_v(g_common, 0.0), coef0 * Z**(5 / 3), 1e-5)
assert close(coef0, 0.35, 0.02)
b_far = 3e4 / Z**(1 / 3)
assert close(loss_per_v(g_common, b_far) * b_far**5, 41472 * C_TF**6, 0.03)

S_unit = stopping_per_v(g_common)
assert close(S_unit, 16 / 3 * C_TF**3 * Z * J2, 1e-4)
b_log = np.exp(np.arange(-8, 8, 0.2))
S_sum = sum(2*pi*b*b*0.2 * loss_per_v(g_common, b) for b in b_log)
S_drift = sum(2*pi*b*b*0.2 * loss_direct(g_common, b, 1) for b in b_log)
assert close(S_sum, S_unit, 1e-3)
assert close(S_drift / S_unit, 4 / 3, 1e-3)


def interpolation(b):
    return 0.35 * Z**(5 / 3) / (1 + 0.16 * Z**(1 / 3) * b)**5


y_scan = np.linspace(0, 10, 41)
ratio_scan = np.array([interpolation(y / Z**(1/3))
                       / loss_per_v(g_common, y / Z**(1/3)) for y in y_scan])
b20 = 20 / Z**(1 / 3)
ratio20 = interpolation(b20) / loss_per_v(g_common, b20)
assert np.max(np.abs(1 / ratio_scan - 1)) < 0.30
assert abs(1 / ratio20 - 1) > 0.30

# ---------- Hartree-Fock density of the free selenium atom ----------
mol = gto.M(atom="Se 0 0 0", basis="def2-tzvp", spin=2, verbose=0)
mf = scf.UHF(mol)
mf.max_cycle = 200
mf.kernel()
if not mf.converged:
    mf = mf.newton()
    mf.kernel()
assert mf.converged
dm = np.asarray(mf.make_rdm1()).sum(axis=0)
r_hf = np.geomspace(1e-5, 20, 400)
cx, cwt = np.polynomial.legendre.leggauss(8)
n_hf = np.zeros_like(r_hf)
for c, weight in zip(cx, cwt):
    for angle in 2 * pi * np.arange(12) / 12:
        s = np.sqrt(1 - c * c)
        direction = np.array([s*np.cos(angle), s*np.sin(angle), c])
        ao = mol.eval_gto("GTOval_sph", r_hf[:, None] * direction)
        n_hf += weight / 24 * np.einsum("pi,ij,pj->p", ao, dm, ao)
ln_n = CubicSpline(np.log(r_hf), np.log(np.maximum(n_hf, 1e-200)))


def hf_density(r):
    inside = np.exp(ln_n(np.log(np.clip(r, 1e-5, 20))))
    return np.where(r < 20, inside, 0.0)


def g_hf_sum(r):
    return flux_from_density(2 * hf_density(r))


electrons_hf = np.sum(W * 4 * pi * P**2 * hf_density(P))
assert close(electrons_hf, Z1, 1e-3)
occupied = [e[o > 0].max() for e, o in zip(mf.mo_energy, mf.mo_occ)]
outer_binding = -max(occupied)

# ---------- example: selenium ion in amorphous selenium ----------
energy_keV, mass_u, density_nm3 = 100.0, 78.97, 33.0
speed = np.sqrt(2 * energy_keV * 1e3 * const.e / (mass_u * const.atomic_mass))
v = speed / V_ATOMIC
E_cm = energy_keV * 1e3 / HARTREE_EV / 2


def universal_repulsion(R):
    x = R * (Z1**0.23 + Z2**0.23) / 0.8854
    screen = (0.1818*np.exp(-3.2*x) + 0.5099*np.exp(-0.9423*x)
              + 0.2802*np.exp(-0.4029*x) + 0.02817*np.exp(-0.2016*x))
    return Z1 * Z2 / R * screen


AX, AW = np.polynomial.legendre.leggauss(100)
ALPHA, AWT = pi / 4 * (AX + 1), pi / 4 * AW


def orbit(b, potential):
    def radial(R):
        return 1 - potential(R) / E_cm - b**2 / R**2
    R0 = brentq(radial, 1e-9, b + 20, xtol=1e-14, rtol=1e-14)
    R = R0 / np.sin(ALPHA)
    return R0, R, np.sqrt(radial(R))


def deflection(b, potential):
    R0, R, root = orbit(b, potential)
    return pi - 2 * b / R0 * np.sum(AWT * np.cos(ALPHA) / root)


def curved_loss_per_v(b, potential):
    R0, R, root = orbit(b, potential)
    jac = R0 * np.cos(ALPHA) / np.sin(ALPHA)**2
    speed2 = 1 - potential(R) / E_cm
    return 2 * np.sum(AWT * jac * plane_rate(g_common, R) * speed2 / root)


assert close(deflection(0.3, lambda R: Z1 * Z2 / R),
             2 * np.arctan(Z1 * Z2 / (2 * E_cm * 0.3)), 1e-5)
assert close(curved_loss_per_v(1.0, lambda R: 0 * R),
             loss_per_v(g_common, 1.0), 1e-4)

S_nuclear = sum(2*pi*b*b*0.15 * 2*E_cm
                * np.sin(deflection(b, universal_repulsion) / 2)**2
                for b in np.exp(np.arange(-10, 3.0, 0.15)))
to_ev_nm = HARTREE_EV * BOHR_NM**2 * density_nm3
to_cross = HARTREE_EV * BOHR_NM**2 * 1e-14 / 1e-15
cell = (3 / (4 * pi * density_nm3))**(1 / 3)
cell_b = cell / BOHR_NM
b_nodes, b_weights = cell_b * (GX + 1) / 2, cell_b * GW / 2
S_inside = sum(2*pi*b*w * loss_per_v(g_common, b)
               for b, w in zip(b_nodes, b_weights))
S_tf_sum, S_hf_sum = stopping_per_v(g_tf_sum), stopping_per_v(g_hf_sum)
assert close(S_tf_sum / S_unit, 2**(1 / 3), 1e-3)

print(f"One-way flux / (n v_F): {flux_unit:.6f}")
for name, value in friction_factor.items():
    print(f"Friction power / (m Phi v^2), {name}: {value:.4f}")
print(f"Thomas-Fermi initial slope: {slope:.6f}")
print(f"Length factor c: {C_TF:.5f}")
print(f"Integral of chi^2: {I2:.5f}")
print(f"Integral of chi^2 xi^2: {J2:.4f}")
print(f"Head-on coefficient of Z^(5/3) hbar v/a0: {coef0:.4f}")
print(f"Tail coefficient 41472 c^6: {41472 * C_TF**6:.0f}")
print(f"Interpolation/integral, y=Z^(1/3)b/a0 in 0-10: "
      f"min {ratio_scan.min():.3f}, max {ratio_scan.max():.3f}")
print(f"  grid y at max: {y_scan[ratio_scan.argmax()]:.2f}; ratio at y=20: {ratio20:.3f}")
print(f"Stopping coefficient S/(Z v), atomic units: {S_unit / Z:.3f}")
print(f"Drift-resolved / Firsov stopping: {S_drift / S_unit:.4f}")
print(f"Ion energy: {energy_keV:.0f} keV; mass: {mass_u:.2f} u; Z1=Z2={Z1}")
print(f"Atomic density (rough): {density_nm3:.0f} per nm^3")
print(f"Ion speed: {speed:.4e} m/s = {v:.4f} atomic units")
print("Loss in eV: F=Firsov integral, I=interpolation, D=drift-resolved,")
print("  C=F on curved orbit, H=F with summed Hartree-Fock densities")
print("b(nm)    y       F       I       D       C       H")
for b_nm in (0.02, 0.05, 0.10, 0.15, 0.20):
    b = b_nm / BOHR_NM
    values = [loss_per_v(g_common, b), interpolation(b),
              loss_direct(g_common, b, 1),
              curved_loss_per_v(b, universal_repulsion),
              loss_per_v(g_hf_sum, b)]
    print(f"{b_nm:.2f} {b * Z**(1/3):7.2f} "
          + " ".join(f"{q * v * HARTREE_EV:7.1f}" for q in values))
b1 = 0.10 / BOHR_NM
rate1 = plane_rate(g_common, b1)[0]
print(f"One-way crossing rate at R=0.10 nm: {rate1 / T_ATOMIC_FS:.0f} per fs")
print(f"One-way crossings per collision, b=0.10 nm: "
      f"{loss_per_v(g_common, b1) / v:.1f}")
print(f"Closest approach for b=0.02 nm: "
      f"{orbit(0.02 / BOHR_NM, universal_repulsion)[0] * BOHR_NM:.4f} nm")
for b_nm in (0.10, 0.30):
    fermi = np.sqrt(2 * tf_potential(b_nm / BOHR_NM / 2, Z))
    print(f"v/v_F at plane centre, R={b_nm:.2f} nm: {v / fermi:.3f}")
print(f"Collision quantum hbar v/b, b=0.10 nm: {v / b1 * HARTREE_EV:.2f} eV")
print(f"Hartree-Fock outer binding energy: {outer_binding * HARTREE_EV:.2f} eV")
print(f"Firsov stopping cross section: {S_unit * v * to_cross:.1f} x 1e-15 eV cm^2")
print(f"Firsov electronic stopping: {S_unit * v * to_ev_nm:.1f} eV/nm")
print(f"Drift-resolved stopping: {S_drift * v * to_ev_nm:.1f} eV/nm")
print(f"Summed Thomas-Fermi densities: {S_tf_sum * v * to_ev_nm:.1f} eV/nm")
print(f"Summed Hartree-Fock densities: {S_hf_sum * v * to_ev_nm:.1f} eV/nm")
print(f"Atomic-cell radius: {cell:.3f} nm")
print(f"Share of Firsov stopping from b beyond it: {100*(1-S_inside/S_unit):.1f} %")
print(f"Nuclear stopping, universal repulsion: {S_nuclear * to_ev_nm:.0f} eV/nm")
print("all tests passed")
```

It prints:

```
One-way flux / (n v_F): 0.187500
Friction power / (m Phi v^2), tangential: 1.0000
Friction power / (m Phi v^2), normal: 2.0005
Friction power / (m Phi v^2), oblique: 1.3079
Thomas-Fermi initial slope: -1.588071
Length factor c: 0.88534
Integral of chi^2: 0.61543
Integral of chi^2 xi^2: 1.8490
Head-on coefficient of Z^(5/3) hbar v/a0: 0.3469
Tail coefficient 41472 c^6: 19972
Interpolation/integral, y=Z^(1/3)b/a0 in 0-10: min 0.898, max 1.281
  grid y at max: 1.75; ratio at y=20: 0.640
Stopping coefficient S/(Z v), atomic units: 6.843
Drift-resolved / Firsov stopping: 1.3333
Ion energy: 100 keV; mass: 78.97 u; Z1=Z2=34
Atomic density (rough): 33 per nm^3
Ion speed: 4.9433e+05 m/s = 0.2260 atomic units
Loss in eV: F=Firsov integral, I=interpolation, D=drift-resolved,
  C=F on curved orbit, H=F with summed Hartree-Fock densities
b(nm)    y       F       I       D       C       H
0.02    1.54   633.2   809.1   907.5   447.8   678.3
0.05    3.86   182.7   220.5   243.3   172.2   240.5
0.10    7.71    43.9    43.8    56.0    43.6    43.8
0.15   11.57    15.4    12.9    19.2    15.4    20.4
0.20   15.43     6.6     4.9     8.2     6.6     9.5
One-way crossing rate at R=0.10 nm: 89 per fs
One-way crossings per collision, b=0.10 nm: 31.6
Closest approach for b=0.02 nm: 0.0235 nm
v/v_F at plane centre, R=0.10 nm: 0.061
v/v_F at plane centre, R=0.30 nm: 0.272
Collision quantum hbar v/b, b=0.10 nm: 3.25 eV
Hartree-Fock outer binding energy: 9.47 eV
Firsov stopping cross section: 80.1 x 1e-15 eV cm^2
Firsov electronic stopping: 264.4 eV/nm
Drift-resolved stopping: 352.5 eV/nm
Summed Thomas-Fermi densities: 333.1 eV/nm
Summed Hartree-Fock densities: 292.4 eV/nm
Atomic-cell radius: 0.193 nm
Share of Firsov stopping from b beyond it: 14.6 %
Nuclear stopping, universal repulsion: 1260 eV/nm
all tests passed
```
